# Bridge-crossing correction for absorption in finite-step Brownian simulation: a numerical check

```python
"""
Result under test: for a Brownian step of duration dt with diffusivity D
(variance 2 D dt) from wall distance x > 0 to y > 0, the probability that the
continuous path touched a flat absorbing wall at 0 is exp[-x y/(D dt)], with or
without constant drift. Killing moves with this probability makes the survival
probability exact for every dt: S = erf[x0/sqrt(4 D T)] without drift.
Without this correction, the uptake from a uniform concentration, divided by
that concentration, is sigma/sqrt(2 pi) * sum_{k=1}^{n} k^(-1/2), where
sigma = sqrt(2 D dt) and n = T/dt.
Example: O2 in thermal SiO2 near an absorbing silicon interface (nm, s).
"""
import numpy as np
from scipy import constants
from scipy.linalg import expm
from scipy.special import erf, erfc, erfcx, erfinv
from mpmath import zeta


def grid_propagator(first, last, spacing, diffusivity, drift, duration):
    """Finite-difference propagator with absorbing sites just outside."""
    size = last - first + 1
    hop = diffusivity / spacing**2
    bias = drift / (2 * spacing)
    generator = (np.diag(np.full(size, -2 * hop))
                 + np.diag(np.full(size - 1, hop - bias), 1)
                 + np.diag(np.full(size - 1, hop + bias), -1))
    return expm(generator * duration)


# Bridge crossing from two propagators: wall at zero, and wall far away.
print("Bridge test, dimensionless: D=0.8, dt=1.5, x=0.8")
spacing, D_test, dt_test, start_site = 0.04, 0.8, 1.5, 20
for drift in (0.0, 0.7):
    walled = grid_propagator(1, 300, spacing, D_test, drift, dt_test)
    free = grid_propagator(-250, 300, spacing, D_test, drift, dt_test)
    for end_site in (10, 30, 50):
        numerical = 1 - (walled[end_site - 1, start_site - 1]
                         / free[end_site + 250, start_site + 250])
        x_test, y_test = start_site * spacing, end_site * spacing
        formula = np.exp(-x_test * y_test / (D_test * dt_test))
        assert abs(numerical - formula) < 1e-3  # second-order grid error
        print(f"  drift={drift:.1f} y={y_test:.1f}: "
              f"grid {numerical:.5f}, formula {formula:.5f}")

# Rough typical inputs for a thick thermal oxide in dry oxygen.
temperature = 1473.0            # K
D_cm = 3e-8                     # cm^2/s
D = D_cm * 1e14                 # nm^2/s
film = 2000.0                   # nm
x0 = 500.0                      # nm
total_time = 0.040              # s
reaction_length = 20.0          # nm, D divided by interface velocity
spread = np.sqrt(4 * D * total_time)
exact = erf(x0 / spread)
exact_depth = 2 * np.sqrt(D * total_time / np.pi)
print(f"Temperature {temperature:.0f} K; D {D_cm:.1e} cm^2/s = {D:.1e} nm^2/s")
print(f"Film {film:.0f} nm; start x0 {x0:.0f} nm; "
      f"time {1e3*total_time:.0f} ms")
print(f"sqrt(4DT) = {spread:.2f} nm; exact survival = {exact:.6f}")
print(f"Exact uptake/concentration = {exact_depth:.3f} nm")

# One move worked by hand.
dt_hand, x_hand, y_hand = 0.004, 100.0, 150.0
exponent = x_hand * y_hand / (D * dt_hand)
print(f"One move: x={x_hand:.0f} nm, y={y_hand:.0f} nm, "
      f"dt={1e3*dt_hand:.0f} ms, D dt={D*dt_hand:.0f} nm^2")
print(f"  xy/(D dt)={exponent:.4f}, kill probability={np.exp(-exponent):.4f}")

# Deterministic integration over all intermediate positions.
far_edge = 4000.0
nodes, weights = np.polynomial.legendre.leggauss(600)
nodes = 0.5 * far_edge * (nodes + 1)
weights = 0.5 * far_edge * weights
rows = np.append(nodes, x0)


def survival_by_quadrature(steps, corrected):
    dt = total_time / steps
    width = np.sqrt(4 * D * dt)
    kernel = np.exp(-((rows[:, None] - nodes) / width)**2)
    kernel /= width * np.sqrt(np.pi)
    tail = 0.5 * erfc((far_edge - rows) / width)
    if corrected:
        kernel *= 1 - np.exp(-rows[:, None] * nodes / (D * dt))
        tail -= 0.5 * erfc((far_edge + rows) / width)
    kernel *= weights
    survival = np.ones(nodes.size)
    for _ in range(steps):
        all_values = kernel @ survival + tail
        survival = all_values[:-1]
    return all_values[-1], weights @ (1 - survival)


shift_constant = float(-zeta(0.5)) / np.sqrt(2 * np.pi)
print(f"Limiting uptake deficit/sigma = {shift_constant:.6f}")
print("Step table: S=survival, U=uptake/concentration, "
      "shift=equivalent wall displacement")
naive_results = {}
for steps in (1, 10, 40, 160):
    dt = total_time / steps
    sigma = np.sqrt(2 * D * dt)
    naive, naive_depth = survival_by_quadrature(steps, False)
    fixed, fixed_depth = survival_by_quadrature(steps, True)
    inverse_roots = np.sum(1 / np.sqrt(np.arange(1, steps + 1)))
    predicted_depth = sigma * inverse_roots / np.sqrt(2 * np.pi)
    assert abs(fixed - exact) < 1e-7
    assert abs(fixed_depth - exact_depth) < 1e-4
    assert abs(naive_depth - predicted_depth) < 1e-4
    deficit = (exact_depth - naive_depth) / sigma
    shift = (spread * erfinv(naive) - x0) / sigma
    naive_results[steps] = naive
    print(f"  n={steps}, dt={1e3*dt:.2f} ms, sigma={sigma:.2f} nm")
    print(f"    S uncorrected={naive:.6f}, corrected={fixed:.6f}, "
          f"excess={naive-exact:.6f}")
    print(f"    U uncorrected={naive_depth:.3f} nm, "
          f"deficit/sigma={deficit:.4f}, shift/sigma={shift:.4f}")
# At finite n the leading correction to the limit is of order 1/sqrt(n).
finite_n = shift_constant - 1 / (2 * np.sqrt(160) * np.sqrt(2 * np.pi))
assert abs(deficit - finite_n) < 1e-4
assert abs(shift - shift_constant) < 0.05

# The actual stochastic algorithm, with a fresh random number for each test.
rng = np.random.default_rng(12345)
walkers, steps = 300000, 10
dt = total_time / steps
position = np.full(walkers, x0)
alive_naive = np.ones(walkers, dtype=bool)
alive_fixed = np.ones(walkers, dtype=bool)
for _ in range(steps):
    proposal = position + np.sqrt(2 * D * dt) * rng.standard_normal(walkers)
    product = np.maximum(position * proposal, 0)
    crossing = np.exp(-product / (D * dt))
    alive_naive &= proposal > 0
    alive_fixed &= (proposal > 0) & (rng.random(walkers) >= crossing)
    position = proposal
print(f"Random walk: {walkers} walkers, {steps} steps")
for label, alive, target in (
        ("uncorrected", alive_naive, naive_results[steps]),
        ("corrected", alive_fixed, exact)):
    estimate = alive.mean()
    error = np.sqrt(target * (1 - target) / walkers)
    assert abs(estimate - target) < 4 * error
    print(f"  {label}: S={estimate:.5f}, standard error={error:.5f}")

# Finite interface reaction rate: closed solution and finite-volume check.
a = x0 / spread
b = np.sqrt(D * total_time) / reaction_length
finite_rate = erf(a) + np.exp(-a**2) * erfcx(a + b)
cells = 600
dx = far_edge / cells
centres = (np.arange(cells) + 0.5) * dx
operator = (np.diag(np.full(cells, -2 * D / dx**2))
            + np.diag(np.full(cells - 1, D / dx**2), 1)
            + np.diag(np.full(cells - 1, D / dx**2), -1))
operator[0, 0] = -D / dx**2 - D / (dx * (dx / 2 + reaction_length))
operator[-1, -1] = -D / dx**2
volume_solution = expm(operator * total_time) @ np.ones(cells)
volume_value = np.interp(x0, centres, volume_solution)
assert abs(volume_value - finite_rate) < 5e-4  # grid and interpolation error
print(f"Neglected effects (rough inputs): D/k={reaction_length:.0f} nm")
print(f"  finite reaction rate: S={finite_rate:.5f}, "
      f"finite volumes={volume_value:.5f}, change={finite_rate-exact:.5f}")

outer_reach = erfc((film - x0) / spread)
print(f"  reach outer surface, no interface: probability={outer_reach:.5f}")

activation, temperature_error = 1.2, 10.0  # eV, K
k_B = constants.Boltzmann / constants.elementary_charge
D_ratio = np.exp(activation / k_B
                 * (1 / temperature - 1 / (temperature + temperature_error)))
hot_survival = erf(x0 / np.sqrt(4 * D * D_ratio * total_time))
print(f"  {temperature_error:.0f} K hotter, barrier {activation:.1f} eV: "
      f"D ratio={D_ratio:.4f}, S change={hot_survival-exact:.5f}")

hop_length = 0.5  # nm
hop_change = erf((x0 + hop_length) / spread) - exact
print(f"  wall uncertain by hop {hop_length:.1f} nm: S change={hop_change:.5f}")

parabolic_constant = 0.05  # micrometre^2/hour
growth_speed = parabolic_constant * 1e6 / 3600 / (2 * film)
print(f"  growth constant {parabolic_constant:.2f} um^2/h: "
      f"interface motion={growth_speed*total_time:.2e} nm")

oxygen_density, network_density = 5e16, 2.2e22  # molecules, SiO2 units per cm^3
print(f"  O2 {oxygen_density:.1e} cm^-3, SiO2 {network_density:.1e} cm^-3: "
      f"ratio={oxygen_density/network_density:.1e}")
print("OK")
```

Running it gives:

```
Bridge test, dimensionless: D=0.8, dt=1.5, x=0.8
  drift=0.0 y=0.4: grid 0.76587, formula 0.76593
  drift=0.0 y=1.2: grid 0.44924, formula 0.44933
  drift=0.0 y=2.0: grid 0.26356, formula 0.26360
  drift=0.7 y=0.4: grid 0.76584, formula 0.76593
  drift=0.7 y=1.2: grid 0.44919, formula 0.44933
  drift=0.7 y=2.0: grid 0.26350, formula 0.26360
Temperature 1473 K; D 3.0e-08 cm^2/s = 3.0e+06 nm^2/s
Film 2000 nm; start x0 500 nm; time 40 ms
sqrt(4DT) = 692.82 nm; exact survival = 0.692566
Exact uptake/concentration = 390.882 nm
One move: x=100 nm, y=150 nm, dt=4 ms, D dt=12000 nm^2
  xy/(D dt)=1.2500, kill probability=0.2865
Limiting uptake deficit/sigma = 0.582597
Step table: S=survival, U=uptake/concentration, shift=equivalent wall displacement
  n=1, dt=40.00 ms, sigma=489.90 nm
    S uncorrected=0.846283, corrected=0.692566, excess=0.153717
    U uncorrected=195.441 nm, deficit/sigma=0.3989, shift/sigma=0.4059
  n=10, dt=4.00 ms, sigma=154.92 nm
    S uncorrected=0.765882, corrected=0.692566, excess=0.073316
    U uncorrected=310.317 nm, deficit/sigma=0.5200, shift/sigma=0.5350
  n=40, dt=1.00 ms, sigma=77.46 nm
    S uncorrected=0.732681, corrected=0.692566, excess=0.040115
    U uncorrected=348.192 nm, deficit/sigma=0.5511, shift/sigma=0.5606
  n=160, dt=0.25 ms, sigma=38.73 nm
    S uncorrected=0.713506, corrected=0.692566, excess=0.020941
    U uncorrected=368.929 nm, deficit/sigma=0.5668, shift/sigma=0.5721
Random walk: 300000 walkers, 10 steps
  uncorrected: S=0.76645, standard error=0.00077
  corrected: S=0.69227, standard error=0.00084
Neglected effects (rough inputs): D/k=20 nm
  finite reaction rate: S=0.71111, finite volumes=0.71111, change=0.01855
  reach outer surface, no interface: probability=0.00220
  10 K hotter, barrier 1.2 eV: D ratio=1.0658, S change=-0.01542
  wall uncertain by hop 0.5 nm: S change=0.00048
  growth constant 0.05 um^2/h: interface motion=1.39e-04 nm
  O2 5.0e+16 cm^-3, SiO2 2.2e+22 cm^-3: ratio=2.3e-06
OK
```
